# From jj to LS coupling: labelling the levels of p²

## Two levels with the same jj weights

Suppose that a relativistic calculation for two p electrons returns a $J=2$ level as

$$0.838\,|(\tfrac12,\tfrac32)2\rangle+0.546\,|(\tfrac32,\tfrac32)2\rangle .$$

The jj weights are 70% and 30%, and it is tempting to look for the term label in them. They do not contain it. With the amplitudes as written the level is 86% $^3P_2$. With one sign reversed it is about 0.1% $^3P_2$ and otherwise $^1D_2$, although the jj weights are unchanged. A label such as $^3P_2$ therefore requires the transformation of the amplitudes, with its signs and normalization.

## The transformation by hand for J = 2

Each electron has $l=1$, $s=\tfrac12$. I couple $l$ before $s$ to get $j$, and $L$ before $S$ to get $J$, with the usual Condon–Shortley phases. Write $m^\pm$ for an orbital with projection $m$ and spin up or down, and

$$D(a,b)=\frac{a(1)b(2)-b(1)a(2)}{\sqrt2},\qquad D(b,a)=-D(a,b).$$

All $M$ components of a multiplet follow from one of them by the same lowering operator, so an overlap between states of equal $J$ does not depend on $M$. Take $M=2$. Only two determinants have this projection, $D(1^+,0^+)$ and $D(1^+,1^-)$.

**LS states.** The first determinant has both spins up and the antisymmetric orbital pair with $M_L=1$; it is $^3P_2$. The second has both electrons in $m=1$ and a spin singlet; it is $^1D_2$.

**jj states.** The one-electron states needed are

$$|\tfrac32\tfrac32\rangle=1^+,\quad |\tfrac32\tfrac12\rangle=\sqrt{\tfrac23}\,0^++\sqrt{\tfrac13}\,1^-,\quad |\tfrac12\tfrac12\rangle=\sqrt{\tfrac23}\,1^--\sqrt{\tfrac13}\,0^+ .$$

Coupling two $j=\tfrac32$ electrons to $J=M=2$ gives the determinant of the first two states:

$$|(\tfrac32,\tfrac32)2\rangle=D(|\tfrac32\tfrac32\rangle,|\tfrac32\tfrac12\rangle)=\sqrt{\tfrac23}\,D(1^+,0^+)+\sqrt{\tfrac13}\,D(1^+,1^-).$$

For $(\tfrac12,\tfrac32)$ both projections are maximal, and the $j=\tfrac12$ electron stands first:

$$|(\tfrac12,\tfrac32)2\rangle=D(|\tfrac12\tfrac12\rangle,1^+)=\sqrt{\tfrac13}\,D(1^+,0^+)-\sqrt{\tfrac23}\,D(1^+,1^-),$$

where reversing the arguments of $D$ changed both signs. Reading off the overlaps, with rows $^3P_2,{}^1D_2$ and columns $(\tfrac12,\tfrac32),(\tfrac32,\tfrac32)$,

$$T_2=\begin{pmatrix}\sqrt{1/3}&\sqrt{2/3}\\-\sqrt{2/3}&\sqrt{1/3}\end{pmatrix},\qquad c_{LS}=T_2\,c_{jj}.$$

For the level above,

$$c(^3P)=0.57735(0.83792)+0.81650(0.54579)=0.92941,$$
$$c(^1D)=-0.81650(0.83792)+0.57735(0.54579)=-0.36905 .$$

The squares are 0.864 and 0.136.

## J = 0 and J = 1

For $J=1$ there is one state in each scheme, $^3P_1$ and $(\tfrac12,\tfrac32)1$, and they coincide.

For $J=0$ start from the singlet, whose orbital and spin parts are both coupled to zero:

$$|^1S_0\rangle=\frac1{\sqrt6}\sum_{m\mu}(-1)^{l-m+s-\mu}|m\mu\rangle|{-m},{-\mu}\rangle .$$

Expand both electrons in $|jm_j\rangle$. Reversing all projections in a Clebsch–Gordan coefficient gives the factor $(-1)^{l+s-j}$, and the orthogonality of the coefficients then leaves equal $j$ for the two electrons. Here $m+\mu=m_j$, so the total phase is $(-1)^{2(l+s)-m_j-j}$. It equals $(-1)^{j-m_j}$, because $l+s-j$ is an integer. This is the phase of $|(jj)0\rangle=(2j+1)^{-1/2}\sum(-1)^{j-m_j}|jm_j\rangle|j,-m_j\rangle$, so

$$|^1S_0\rangle=\sum_j\sqrt{\frac{2j+1}{6}}\,|(jj)0\rangle=\sqrt{\tfrac13}\,|(\tfrac12,\tfrac12)0\rangle+\sqrt{\tfrac23}\,|(\tfrac32,\tfrac32)0\rangle .$$

$^3P_0$ is orthogonal to it. Its overall sign, which affects no weight, is taken from the general formula below:

$$T_0=\begin{pmatrix}\sqrt{2/3}&-\sqrt{1/3}\\ \sqrt{1/3}&\sqrt{2/3}\end{pmatrix},$$

with rows $^3P_0,{}^1S_0$ and columns $(\tfrac12,\tfrac12),(\tfrac32,\tfrac32)$.

## The general subshell coefficient

For two distinguishable electrons the overlap of the two coupling orders is a sum of products of six Clebsch–Gordan coefficients, at any one $M$:

$$R=\sum\langle l_1m_1l_2m_2|LM_L\rangle\langle s_1\mu_1s_2\mu_2|SM_S\rangle\langle LM_LSM_S|JM\rangle$$
$$\times\langle l_1m_1s_1\mu_1|j_1n_1\rangle\langle l_2m_2s_2\mu_2|j_2n_2\rangle\langle j_1n_1j_2n_2|JM\rangle .$$

The sum runs over all projections except $M$. The 9j coefficient is this overlap with a square root taken out:

$$R=\sqrt{(2L+1)(2S+1)(2j_1+1)(2j_2+1)}\begin{Bmatrix}l_1&l_2&L\\s_1&s_2&S\\j_1&j_2&J\end{Bmatrix}.$$

Now let the electrons be equivalent, $l_1=l_2=l$, and let $P$ exchange them. Exchange multiplies the orbital part by $(-1)^{2l-L}=(-1)^L$ and the spin part by $(-1)^{1-S}=-(-1)^S$. An LS state with $L+S$ even is thus already antisymmetric, and the others are forbidden.

In jj coupling with $j_a=j_b=j$, exchange gives $(-1)^{2j-J}=-(-1)^J$, because $2j$ is odd. The state is antisymmetric for even $J$ and needs no further factor. With $j_a\ne j_b$ the normalized state is

$$|A\rangle=\frac{1-P}{\sqrt2}|(j_aj_b)J\rangle ,$$

since the two terms are orthogonal. From $\langle LS|P=-\langle LS|$ it follows that

$$\langle LS|A\rangle=\frac{1}{\sqrt2}\bigl(\langle LS|(j_aj_b)J\rangle+\langle LS|(j_aj_b)J\rangle\bigr)=\sqrt2\,R .$$

The subshell coefficient is therefore

$$\langle l^2LSJ|j_aj_bJ\rangle=N\sqrt{(2L+1)(2S+1)(2j_a+1)(2j_b+1)}\begin{Bmatrix}l&l&L\\ \frac12&\frac12&S\\j_a&j_b&J\end{Bmatrix},$$

with $N=1$ for $j_a=j_b$ and $N=\sqrt2$ for $j_a\neq j_b$. Without the $\sqrt2$, the LS weights of $(\tfrac12,\tfrac32)2$ would add up to one half.

This formula, with the 9j coefficient evaluated from the standard sum over 6j coefficients, was tested against explicitly coupled antisymmetric states for every $J$ of p² and d². The largest absolute difference was $8\times10^{-16}$.

## Adding an electron in another shell

Let the pair carry $J_1$ and let an electron $l'j'$ in a different shell be coupled to it. First expand the pair in its LS states. Then the angular momenta $(L_1S_1)J_1$ and $(l's')j'$ are recoupled to $(L_1l')L$ and $(S_1s')S$, which is again the overlap $R$. Hence

$$\langle(L_1l')L,(S_1s')S;J|(j_aj_b)J_1,j';J\rangle=\langle l^2L_1S_1J_1|j_aj_bJ_1\rangle$$
$$\times\sqrt{(2L+1)(2S+1)(2J_1+1)(2j'+1)}\begin{Bmatrix}L_1&l'&L\\S_1&s'&S\\J_1&j'&J\end{Bmatrix}.$$

Antisymmetrization between the shells adds no factor. It forms $(1+C+C^2)/\sqrt3$, where $C$ is a cyclic permutation of the three electrons, which is even. Terms with different electrons in the outer shell are orthogonal, so the overlap of two such states is $\tfrac13\cdot3$ times the original overlap. The formula was tested on all eight states of p²p′ with $J=\tfrac32$.

The algorithm is then as follows.

1. Bring the jj amplitudes to the stated coupling order and phases.
2. Multiply by the coefficients, summing over all jj states of the same $J$.
3. Square the results to obtain LS weights, and check that they have the same sum as the jj weights, which is one if no other configuration is mixed in. A wrong sign in step 1 does not show up in this sum.
4. Use the largest weight as the label, and quote it.

Step 1 matters because coupling $s$ before $l$ changes a one-electron state by $(-1)^{l+s-j}$. This reverses $p_{1/2}$ and leaves $p_{3/2}$ alone, which is the sign change that spoiled the label at the beginning. The radial functions of $p_{1/2}$ and $p_{3/2}$ must also be given the same overall sign.

Step 4 gives distinct labels in a block of two states, because the weights of the two levels are complementary. In larger blocks it may not. The orthonormal vectors $(\frac1{\sqrt2},\frac12,\frac12)$, $(\frac1{\sqrt2},-\frac12,-\frac12)$ and $(0,\frac1{\sqrt2},-\frac1{\sqrt2})$ give the first basis state as the main component twice. The full composition should then be quoted.

Closed shells have $L=S=J=0$ and change nothing. An open subshell with three or more electrons is not covered by the two-electron formula; a general treatment uses fractional-parentage coefficients.

## The energies of p²

To see how the labels evolve, take one configuration, one radial function for both values of $j$, the Coulomb repulsion and a spin-orbit term $\zeta\sum_i\mathbf l_i\cdot\mathbf s_i$ with $\zeta>0$.

**Coulomb part.** In the multipole expansion of the repulsion, parity removes odd ranks, and two p functions cannot couple to a rank above 2. Rank 0 shifts all levels by $F^0$, which is dropped. Rank 2 gives $F^2P_2(\mathbf n_1\cdot\mathbf n_2)$, where $\mathbf n_i$ is the direction of electron $i$.

Use real orbitals $p_a=\sqrt{3/4\pi}\,n_a$. The angular average of $n_an_in_jn_c$ is $\frac1{15}(\delta_{ac}\delta_{ij}+\delta_{ai}\delta_{cj}+\delta_{aj}\delta_{ci})$: isotropy fixes the form, and contracting both pairs fixes $\frac1{15}$, because $9+3+3=15$. With $Q_{ij}=n_in_j-\frac13\delta_{ij}$,

$$\langle a|Q_{ij}|c\rangle=\tfrac15(\delta_{ai}\delta_{cj}+\delta_{aj}\delta_{ci})-\tfrac2{15}\delta_{ac}\delta_{ij}.$$

Since $P_2=\frac32\sum_{ij}Q_{ij}(1)Q_{ij}(2)$, multiplying out gives

$$\langle ab|P_2|cd\rangle=\tfrac32\Bigl[\tfrac2{25}(\delta_{ab}\delta_{cd}+\delta_{ad}\delta_{bc})+\bigl(-\tfrac8{75}+\tfrac4{75}\bigr)\delta_{ac}\delta_{bd}\Bigr]$$
$$=\tfrac1{25}\bigl[3\delta_{ab}\delta_{cd}+3\delta_{ad}\delta_{bc}-2\delta_{ac}\delta_{bd}\bigr].$$

The first product of deltas is three times the projector on $L=0$, the second exchanges the orbitals, and the third is the identity. With $F_2=F^2/25>0$,

$$E(^3P)=(-3-2)F_2=-5F_2,\quad E(^1D)=(3-2)F_2=F_2,\quad E(^1S)=(9+3-2)F_2=10F_2 .$$

**Spin-orbit part.** From $\mathbf l\cdot\mathbf s=\frac12[j(j+1)-2-\frac34]$, an electron contributes $-\zeta$ for $j=\frac12$ and $\zeta/2$ for $j=\frac32$. The configurations $(\frac12,\frac12)$, $(\frac12,\frac32)$, $(\frac32,\frac32)$ thus have energies $-2\zeta$, $-\zeta/2$, $\zeta$.

Set $\chi=\zeta/F_2$ and measure energies in $F_2$. Transforming the spin-orbit energies with $T_2$ gives the diagonal elements $\frac13(-\frac12)+\frac23=\frac12$ and $\frac23(-\frac12)+\frac13=0$, and the off-diagonal element $\frac{\sqrt2}3(\frac12+1)=\frac1{\sqrt2}$, all times $\chi$. With $T_0$ the corresponding numbers are $-\frac43+\frac13=-1$, $-\frac23+\frac23=0$ and $\frac{\sqrt2}3(-2-1)=-\sqrt2$. So

$$H_2=\begin{pmatrix}-5+\chi/2&\chi/\sqrt2\\ \chi/\sqrt2&1\end{pmatrix},\quad H_0=\begin{pmatrix}-5-\chi&-\sqrt2\chi\\-\sqrt2\chi&10\end{pmatrix},\quad E_1=-5-\chi/2 .$$

## Weights and exchange of labels

A symmetric matrix with diagonal $A,B$ and off-diagonal $V$ has eigenvalues $(A+B\mp g)/2$, where $g=\sqrt{d^2+4V^2}$ and $d=B-A$. By first-order perturbation theory the weight of the first basis state in the lower level is

$$w=\frac{\partial E_-}{\partial A}=\frac12\Bigl(1+\frac dg\Bigr).$$

For the $^3P$ weights, $d_2=6-\chi/2$ and $d_0=15+\chi$, and the gaps are

$$g_2=\sqrt{36-6\chi+\tfrac94\chi^2},\qquad g_0=\sqrt{225+30\chi+9\chi^2}.$$

In the jj basis the gaps are the same, but the diagonals differ. For $J=2$ the Coulomb energies are $\frac13(-5)+\frac23=-1$ for $(\frac12,\frac32)$ and $\frac23(-5)+\frac13=-3$ for $(\frac32,\frac32)$. For $J=0$ they are $\frac23(-5)+\frac{10}3=0$ and $\frac13(-5)+\frac{20}3=5$. Adding the spin-orbit energies gives $d_2^{jj}=\frac32\chi-2$ for the weight of $(\frac12,\frac32)$, and $d_0^{jj}=3\chi+5$ for that of $(\frac12,\frac12)$.

At $\chi=3$ and $J=2$, for example, $g_2=\sqrt{38.25}=6.185$. The energies are $(-2.5\mp6.185)/2=-4.342$ and $1.842$. The lower level has the weights $\frac12(1+4.5/6.185)=0.864$ for $^3P$ and $\frac12(1+2.5/6.185)=0.702$ for $(\frac12,\frac32)$. This is the level of the opening.

Four statements follow within this model.

- The main LS labels of the $J=2$ levels exchange where $d_2=0$, at $\chi=12$.
- Their main jj labels exchange where $d_2^{jj}=0$, at $\chi=\frac43$.
- The larger LS and jj weights for $J=2$ are equal when $d_2^2-(d_2^{jj})^2=(4+\chi)(8-2\chi)=0$, at $\chi=4$. For $J=0$ the condition $15+\chi=3\chi+5$ gives $\chi=5$. Below these values the LS label is purer, above them the jj label.
- The lower $J=0$ level is more than two thirds $^3P$ at every $\chi$, since $9d_0^2-g_0^2=1800+240\chi>0$.

No energies cross when the $J=2$ labels exchange: $g_2^2=32+\frac94(\chi-\frac43)^2$ never vanishes. The level changes its composition smoothly, and only the name of its largest component jumps.

**Weak spin-orbit coupling.** For $\chi\to0$ the triplet energies are $-5-\chi$, $-5-\chi/2$ and $-5+\chi/2$, with intervals in the ratio 1:2. At $\chi=0.1$ the computed intervals are 0.0513 and 0.0992, and the main LS weights for $J=0$ and $J=2$ are 0.9999. The main jj weights of these levels stay near two thirds.

**Strong spin-orbit coupling.** For $\chi\to\infty$, $d_2/g_2\to-\frac13$ and $d_0/g_0\to\frac13$. The lower $J=2$ level becomes one third $^3P$ and two thirds $^1D$, while the lower $J=0$ level approaches two thirds $^3P$. LS labels then still exist, but they describe the $J=0$ and $J=2$ states poorly; the $J=1$ level remains pure $^3P$.

The lower $J=2$ level shows the whole passage:

| $\chi$ | main LS part | main jj part |
|---|---|---|
| 1 | $^3P$, 0.984 | $(\frac32,\frac32)$, 0.544 |
| 3 | $^3P$, 0.864 | $(\frac12,\frac32)$, 0.702 |
| 10 | $^3P$, 0.535 | $(\frac12,\frac32)$, 0.958 |
| 20 | $^1D$, 0.570 | $(\frac12,\frac32)$, 0.990 |

Energies, weights, the two exchange values and the two values of equal purity were tested on a separate Hamiltonian in the 15 antisymmetric states of p², where the weights came from mean values of $\mathbf S^2$ and $\sum\mathbf l\cdot\mathbf s$ without recoupling.

## Placing the carbon group

Carbon, silicon, germanium, tin and lead all have an $np^2$ ground configuration. The model values above belong to none of them; each element is placed by its own five levels. Let $\Sigma_J$ be the sum of the two energies with given $J$. A sum of eigenvalues is a trace, so

$$\Sigma_0=5F_2-\zeta,\qquad\Sigma_2=-4F_2+\tfrac12\zeta,\qquad E_1=-5F_2-\tfrac12\zeta .$$

Subtracting $2E_1$ removes the unknown zero of energy:

$$F_2=\frac{\Sigma_0-2E_1}{15},\qquad \zeta=\frac23\,(\Sigma_2-2E_1-6F_2).$$

For the model levels at $\chi=3$, shifted by 7 units, $\Sigma_0=16$, $\Sigma_2=11.5$ and $E_1=0.5$. Hence $F_2=15/15=1$ and $\zeta=\frac23(11.5-1-6)=3$, as put in. Five levels determine three parameters, including the zero, so the two gaps $F_2g_2$ and $F_2g_0$ remain as a check. If they disagree with the measured gaps, the one-configuration model is inadequate for that atom.

For weak spin-orbit coupling the formula for $\zeta$ is unreliable: it is then a small difference of large energies, and any error of the model in the $^1D$ or $^1S$ energy passes into it. In that case, as in carbon, $\zeta$ is better taken from the triplet alone, where the weak-coupling energies give $E(^3P_2)-E(^3P_0)\approx\frac32\zeta$. Carbon does not pass the gap test well: the model $J=2$ gap falls roughly 15% short of the measured one, and the triplet intervals are nearer 1:1.65 than 1:2. Its $\chi$ is therefore only a rough placement, although the mixing is too small for this to affect the labels.

Very roughly, $\chi$ grows from 0.02 in carbon to 8 in lead. If so, these five elements (flerovium, below lead, is not included) lie below $\chi=12$, and the main LS labels in order of energy are $^3P_0,{}^3P_1,{}^3P_2,{}^1D_2,{}^1S_0$ throughout. The jj labels of the two $J=2$ levels exchange within the group. For lead, between the rows $\chi=3$ and $\chi=10$, the label $^3P_2$ names the larger part of a strongly mixed state.

In a Dirac calculation the radial functions of $p_{1/2}$ and $p_{3/2}$ differ, most in the heavy atoms. The transformation then acts on the angular labels. Its weights still add up to one and still classify the levels, but they are no longer overlaps with nonrelativistic LS states. The numerical output lists the coefficients for p² and its levels at five values of $\chi$.

## Numbers as computed

```
Coefficients <LS|jj> and weights are dimensionless; energies in F2
J=0 columns: (1/2,1/2) (3/2,3/2)
  <3P0|jj> = +0.816497 -0.577350
  <1S0|jj> = +0.577350 +0.816497
J=1 columns: (1/2,3/2)
  <3P1|jj> = +1.000000
J=2 columns: (1/2,3/2) (3/2,3/2)
  <3P2|jj> = +0.577350 +0.816497
  <1D2|jj> = -0.816497 +0.577350
largest error, p2 and d2 subshell coefficients: 8e-16
largest error, p2 p' coefficients at J=3/2: 1e-15
chi=3, lower J=2, jj amplitudes: (1/2,3/2) +0.83792 (3/2,3/2) +0.54579
chi=3, lower J=2, LS amplitudes: 3P +0.92941 1D -0.36905
Levels: chi, J, energy/F2, main LS label and weight, main jj label and weight
  0.1 J=0   -5.1013 3P0 0.9999 (1/2,1/2) 0.6755
  0.1 J=1   -5.0500 3P1 1.0000 (1/2,3/2) 1.0000
  0.1 J=2   -4.9508 3P2 0.9999 (3/2,3/2) 0.6554
  0.1 J=2    1.0008 1D2 0.9999 (1/2,3/2) 0.6554
  0.1 J=0   10.0013 1S0 0.9999 (3/2,3/2) 0.6755
  1.0 J=0   -6.1240 3P0 0.9924 (1/2,1/2) 0.7462
  1.0 J=1   -5.5000 3P1 1.0000 (1/2,3/2) 1.0000
  1.0 J=2   -4.5895 3P2 0.9842 (3/2,3/2) 0.5440
  1.0 J=2    1.0895 1D2 0.9842 (1/2,3/2) 0.5440
  1.0 J=0   10.1240 1S0 0.9924 (3/2,3/2) 0.7462
  3.0 J=0   -8.9499 3P0 0.9523 (1/2,1/2) 0.8518
  3.0 J=1   -6.5000 3P1 1.0000 (1/2,3/2) 1.0000
  3.0 J=2   -4.3423 3P2 0.8638 (1/2,3/2) 0.7021
  3.0 J=2    1.8423 1D2 0.8638 (3/2,3/2) 0.7021
  3.0 J=0   10.9499 1S0 0.9523 (3/2,3/2) 0.8518
 10.0 J=0  -21.3746 3P0 0.8311 (1/2,1/2) 0.9636
 10.0 J=1  -10.0000 3P1 1.0000 (1/2,3/2) 1.0000
 10.0 J=2   -6.5887 3P2 0.5353 (1/2,3/2) 0.9585
 10.0 J=2    7.5887 1D2 0.5353 (3/2,3/2) 0.9585
 10.0 J=0   16.3746 1S0 0.8311 (3/2,3/2) 0.9636
 20.0 J=0  -40.7603 3P0 0.7631 (1/2,1/2) 0.9886
 20.0 J=1  -15.0000 3P1 1.0000 (1/2,3/2) 1.0000
 20.0 J=2  -11.2829 1D2 0.5700 (1/2,3/2) 0.9901
 20.0 J=2   17.2829 3P2 0.5700 (3/2,3/2) 0.9901
 20.0 J=0   25.7603 1S0 0.7631 (3/2,3/2) 0.9886
J=2 main LS labels exchange at chi = 12.000000
J=2 main jj labels exchange at chi = 1.333333
equal LS and jj purity at chi = 4.000000 (J=2), 5.000000 (J=0)
lower J=0 triplet weight at chi = 10000: 0.666889
inversion input, zero shifted by 7 F2: J=0 -1.9499 17.9499, J=1 0.5000, J=2 2.6577 8.8423 F2
recovered: F2 = 1.000000, zeta = 3.000000 (units of input F2)
```
